# Does stability at both faces protect a compound oxide from decomposition?: a numerical check

```python
"""Kinetic decomposition of a compound oxide in an oxygen potential gradient.

Result under test: the compound (AO_a)_m(BO_b), cation charges zA=2a, zB=2b,
develops in the stationary state the difference
    delta mu_AO = gamma * delta mu_O,
    gamma = (a*DA - b*DB) / (DA + m*DB),
where mu_O = mu(O2)/2 and DA, DB are cation diffusivities. It decomposes if
|gamma|*delta mu_O exceeds W = |formation energy from the oxides|/m.
For gamma > 0 the thickness then obeys l^2 = l0^2 - 2*k*t, with
    k = (DA + m*DB)*(gamma*delta mu_O - W)/kT.
Material parameters are rough values in the regime of cobalt orthosilicate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog


def gamma_formula(zA, zB, m, DA, DB):
    return (zA / 2 * DA - zB / 2 * DB) / (DA + m * DB)


def slab(zA, zB, m, DA, DB, dmu, W=np.inf, steps=None, slope=0.0):
    """Evolve a uniform slab closed to cations; kT = thickness = cB = 1.

    Nodes run from the low to the high oxygen face. The potential of AO rises
    steeply with the excess cA - m*cB and is constant once an oxide separates.
    Returns the AO potential, excess-AO rates at both faces, and the excess
    multiplied by the stiffness.
    """
    nodes, stiffness = 17, 1e6
    dx = 1 / (nodes - 1)
    a, b = zA / 2, zB / 2
    cA, cB = np.full(nodes, float(m)), np.ones(nodes)
    width = np.full(nodes, dx)
    width[[0, -1]] /= 2
    LB = DB
    LA_min = m * DA
    LA_max = LA_min * np.exp(max(slope * dmu, 0))
    dt = 0.4 * dx**2 / ((LA_max + m**2 * LB) * stiffness)
    if steps is None:
        relax = LA_min * LB * (b + a * m)**2 / (a*a*LA_min + b*b*LB)
        steps = int(2.5 / (relax * stiffness * dt))
    mu_mid = (np.arange(nodes - 1) + 0.5) * dx * dmu
    mark = steps - max(steps // 4, 1)
    for step in range(steps):
        if step == mark:
            old = (cA - m * cB).copy()
        mu = np.clip(stiffness * (cA - m * cB), -W / 2, W / 2)
        g = np.diff(mu) / dx
        LA = m * DA * np.exp(slope * mu_mid)
        K = (zA**2 * LA + zB**2 * LB) / 2
        P = zA * LA - m * zB * LB
        # uniform cation charge flux keeps the oxygen lattice neutral
        Z = (dmu / dx - np.sum(P * g / K)) / np.sum(1 / K)
        o = (Z + P * g) / K
        mu_mid = np.cumsum(o) * dx - o * dx / 2
        jA = -LA * (g - a * o)
        jB = -LB * (-m * g - b * o)
        cAm, cBm = (cA[1:] + cA[:-1]) / 2, (cB[1:] + cB[:-1]) / 2
        v = Z / (zA * cAm + zB * cBm)
        JA, JB = jA - cAm * v, jB - cBm * v
        cA -= dt * np.diff(np.r_[0, JA, 0]) / width
        cB -= dt * np.diff(np.r_[0, JB, 0]) / width
    excess = cA - m * cB
    rates = (excess - old)[[0, -1]] * dx / 2 / ((steps - mark) * dt)
    mu = np.clip(stiffness * excess, -W / 2, W / 2)
    return mu, rates, stiffness * excess


# ---- stationary state found by time evolution, against gamma ----
cases = [(2, 4, 2, 1, 0.1), (2, 4, 2, 1, 0.5), (2, 4, 2, 1, 1.0),
         (2, 3, 0.5, 1, 0.2), (2, 4, 1, 1, 0.1)]
print("Slab simulation: zA zB m DB/DA, gamma simulated, formula")
for case in cases:
    mu, _, _ = slab(*case, dmu=3.0)
    found, law = (mu[-1] - mu[0]) / 3.0, gamma_formula(*case)
    assert abs(found - law) < 1e-3
    print(f"  {case[0]} {case[1]} {case[2]} {case[4]}: "
          f"{found:.4f}, {law:.4f}")

# diffusivity of A rising with oxygen potential: gamma must be integrated
mu, _, _ = slab(2, 4, 2, 1, 0.2, dmu=3.0, slope=1/3)
integral = quad(lambda u: gamma_formula(2, 4, 2, np.exp(u/3), 0.2), 0, 3)[0]
assert abs((mu[-1] - mu[0]) - integral) < 5e-3
print(f"Varying DA: AO difference {mu[-1]-mu[0]:.3f} kT, "
      f"integral {integral:.3f} kT")

# ---- start at mid-range: survival below threshold, separation above it ----
_, _, scaled = slab(2, 4, 2, 1, 0.1, dmu=1.2, W=1.0)
assert np.max(np.abs(scaled)) < 0.5
print(f"Below threshold: largest |AO potential| "
      f"{np.max(np.abs(scaled)):.3f} kT (limit 0.5)")
for DB, sign in [(0.1, 1), (1.0, -1)]:
    _, rates, scaled = slab(2, 4, 2, 1, DB, dmu=4.0, W=1.0)
    law = (2 + 4*DB) * (abs(gamma_formula(2, 4, 2, 1, DB))*4 - 1)
    assert np.allclose(rates, [-sign*law, sign*law], rtol=5e-3)
    assert np.max(np.abs(scaled[1:-1])) < 0.5
    assert min(abs(scaled[0]), abs(scaled[-1])) > 0.5
    print(f"Above threshold, DB/DA={DB}: AO rate at high face "
          f"{rates[1]:.3f}, law {sign*law:.3f} (reduced)")
mu, rates, _ = slab(2, 4, 2, 1, 1e-5, dmu=4.0, W=1.0, steps=80)
assert np.max(np.abs(mu[4:-4])) < 0.02
assert abs(rates[1] / 6.0 - 1) < 5e-3
print(f"Frozen interior, DB/DA=1e-5: AO rate {rates[1]:.3f} (reduced)")


def gamma_full(LA, LB, Le, LO, zA=2, zB=4, m=2):
    """Stationary gamma with finite electron and oxygen-ion conduction."""
    a, b = zA / 2, zB / 2
    matrix = [[-LA - m*m*LB, zA*LA - m*zB*LB],
              [-zA*LA + m*zB*LB, zA**2*LA + zB**2*LB + 4*LO + Le]]
    right = [-a*LA + m*b*LB, -zA*a*LA - zB*b*LB - 2*LO]
    return np.linalg.solve(matrix, right)[0]


assert abs(gamma_full(2, 0.1, 1e8, 3) - gamma_formula(2, 4, 2, 1, .1)) < 1e-6
assert abs(gamma_full(2, 0, 5, 0) - 1) < 1e-12
assert abs(gamma_full(2, 0, 5, 3) - (1 - 12/17)) < 1e-12

# ---- worked example: rough material parameters ----
T, m = 1500.0, 2
kT = const.k * T / const.e
p_high, p_low = 150.0, 0.15                # Torr
torr_per_atm = const.atm / const.torr
g_AO, g_BO2, g_form = -1.35, -6.7, -0.15   # eV
H_ox, T_ox = -2.0, 1240.0                  # 3 AO + O -> A3O4 at 1 atm
g_ox = H_ox * (1 - T / T_ox)
DA_cm, ratio_D, D_AO_cm = 1e-10, 1e-5, 3e-9  # cm2/s, ratio, cm2/s
V, V_AO, V_BO2 = 74.0, 19.3, 45.0          # cubic angstrom
l0 = 100.0                                # micrometre
mu_high = kT / 2 * np.log(p_high / torr_per_atm)
mu_low = kT / 2 * np.log(p_low / torr_per_atm)
dmu, W = mu_high - mu_low, -g_form / m

# phases: A, B, AO, BO2, A3O4, compound
nA = np.array([1, 0, 1, 0, 3, 2])
nB = np.array([0, 1, 0, 1, 0, 1])
nO = np.array([0, 0, 1, 2, 4, 4])
G = np.array([0, 0, g_AO, g_BO2, 3*g_AO + g_ox, 2*g_AO + g_BO2 + g_form])


def equilibrium(mu_O, amount_A=2.0):
    answer = linprog(G - nO*mu_O, A_eq=[nA, nB], b_eq=[amount_A, 1.0],
                     bounds=(0, None), method="highs")
    assert answer.success
    return answer.x, answer.fun


for mu_O in np.linspace(mu_low, mu_high, 9):
    amounts, energy = equilibrium(mu_O)
    assert abs(amounts[-1] - 1) < 1e-7
    upper = (equilibrium(mu_O, 2.1)[1] - energy)/0.1 + mu_O - g_AO
    lower = (energy - equilibrium(mu_O, 1.9)[1])/0.1 + mu_O - g_AO
    assert abs(upper) < 1e-6 and abs(lower + W) < 1e-6


def edge(unstable, stable):
    for _ in range(35):
        middle = (unstable + stable) / 2
        if equilibrium(middle)[0][-1] > 0.5:
            stable = middle
        else:
            unstable = middle
    return (unstable + stable) / 2


mu_red, mu_oxid = edge(-1.8, mu_low), edge(1.5, mu_high)
assert abs(mu_red - (g_AO + g_form/m)) < 1e-5
assert abs(mu_oxid - (g_ox - 1.5*g_form)) < 1e-5
p_red = torr_per_atm * np.exp(2*mu_red/kT)
p_oxid = torr_per_atm * np.exp(2*mu_oxid/kT)

gam = gamma_formula(2, 4, m, 1, ratio_D)
critical = np.exp(2*W/(gam*kT))
DA, D_AO = DA_cm*1e8, D_AO_cm*1e8          # micrometre^2/s
k_dec = DA*(1 + m*ratio_D)*(gam*dmu - W)/kT
life = l0**2/(2*k_dec)

# atom balance, slice by slice, with an AO layer growing in series
volume, volume_AO = V*1e-12, V_AO*1e-12    # cubic micrometre
L_comp, L_layer = m*DA/(volume*kT), D_AO/(volume_AO*kT)
slices, life_series = 400, 0.0
for left in (np.arange(slices) + 0.5)/slices*l0:
    layer = (l0 - left)/volume*m*volume_AO

    def through_compound(mu_i):
        return L_comp*(mu_i - mu_low - W)/left

    mu_i = brentq(lambda u: through_compound(u)
                  - L_layer*(mu_high - u)/layer, mu_low + W, mu_high,
                  xtol=1e-14)
    life_series += m*l0/slices/volume/through_compound(mu_i)
rho = m**2*V_AO**2*DA/(V**2*D_AO)
assert abs(life_series/(life*(1 + rho)) - 1) < 1e-3

print(f"Temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"Oxygen pressures {p_high:g} and {p_low:g} Torr")
print(f"Inputs: AO, BO2 energies {g_AO}, {g_BO2} eV; compound {g_form} eV")
print(f"A3O4 inputs: enthalpy {H_ox} eV per O, {T_ox:.0f} K at 1 atm")
print(f"Compound stable from {p_red:.1e} to {p_oxid:.1e} Torr")
print(f"Oxygen potential difference {dmu:.4f} eV")
print(f"Allowed AO potential difference W {W:.4f} eV")
print(f"DA {DA_cm:.0e} cm2/s, DB/DA {ratio_D:.0e}, gamma {gam:.5f}")
print(f"AO difference demanded {gam*dmu:.4f} eV")
print(f"Critical pressure ratio {critical:.2f}, "
      f"actual {p_high/p_low:.0f}")
print(f"Critical low-side pressure {p_high/critical:.1f} Torr")
print(f"Thickness {l0:.0f} um, k {k_dec:.4f} um2/s")
print(f"Lifetime {life:.3e} s = {life/3600:.1f} h")

# ---- sizes of neglected effects ----
for trial in (-0.10, -0.20):
    print(f"Critical ratio for formation energy {trial:.2f} eV: "
          f"{np.exp(-2*trial/(m*gam*kT)):.2f}")
mean_D = quad(lambda u: np.exp((u - mu_high)/(3*kT)), mu_low, mu_high)[0]/dmu
log_p = np.log(p_high/p_low)
assert abs(mean_D - 6*(1 - np.exp(-log_p/6))/log_p) < 1e-9
print(f"DA as p^(1/6), AO potential linear in mu_O: mean factor {mean_D:.3f}, "
      f"lifetime {life/mean_D/3600:.1f} h")
print(f"DA ten times smaller along slow axis: {10*life/3600:.0f} h")
E_act, T_cool = 2.5, 1300.0
slow = np.exp(E_act*const.e/const.k*(1/T_cool - 1/T))
print(f"DA slower at {T_cool:.0f} K by {slow:.1f} "
      f"(activation {E_act} eV)")
print(f"Volumes compound, AO, BO2: {V}, {V_AO}, {V_BO2} A^3")
print(f"AO layer: D {D_AO_cm:.0e} cm2/s, lifetime +{100*rho:.2f} %")

sigma_e = 1e-3                             # S/cm
sigma_A = 4*const.e*(m/(V*1e-24))*DA_cm/kT
# unit chemical force, zero total current: unknown flux and electron force
flux = np.linalg.solve([[1, -2*sigma_A/4], [2, sigma_e]],
                       [sigma_A/4, 0])[0]
loss = 1 - flux/(sigma_A/4)
assert abs(loss - sigma_A/(sigma_A + sigma_e)) < 1e-10
print(f"Conductivity: cations {sigma_A:.2e}, electrons {sigma_e:.0e} S/cm")
print(f"Flux lost to finite electron conduction {100*loss:.2f} %")
surface, radius = 1.0, 10e-9               # J/m2, m
capillary = 2*surface*V_AO*1e-30/radius/const.e
print(f"Capillary shift, 1 J/m2 and 10 nm radius: {capillary:.4f} eV")

permeability = 1e9                         # O2/(cm s atm), dense silica
needed = k_dec/l0*1e-4/(V*1e-24)           # one O2 per formula unit
drive = (p_high/critical - p_low)/torr_per_atm
passed = permeability*drive/1e-4           # layer of one micrometre
print(f"O2 to be released at start {needed:.2e} /(cm2 s)")
print(f"Silica permeability {permeability:.0e} O2/(cm s atm)")
print(f"Dense 1 um silica passes at most {passed:.2e} /(cm2 s)")
print(f"Needed over passed {needed/passed:.0f}")
print(f"Void fraction if silica keeps the old volume {1-V_BO2/V:.2f}")
print("verified")
```

Printed output:

```
Slab simulation: zA zB m DB/DA, gamma simulated, formula
  2 4 2 0.1: 0.6667, 0.6667
  2 4 2 0.5: 0.0000, 0.0000
  2 4 2 1.0: -0.3333, -0.3333
  2 3 0.5 0.2: 0.6364, 0.6364
  2 4 1 0.1: 0.7273, 0.7273
Varying DA: AO difference 1.805 kT, integral 1.805 kT
Below threshold: largest |AO potential| 0.400 kT (limit 0.5)
Above threshold, DB/DA=0.1: AO rate at high face 4.000, law 4.000 (reduced)
Above threshold, DB/DA=1.0: AO rate at high face -2.000, law -2.000 (reduced)
Frozen interior, DB/DA=1e-5: AO rate 5.999 (reduced)
Temperature 1500 K, kT 0.1293 eV
Oxygen pressures 150 and 0.15 Torr
Inputs: AO, BO2 energies -1.35, -6.7 eV; compound -0.15 eV
A3O4 inputs: enthalpy -2.0 eV per O, 1240 K at 1 atm
Compound stable from 2.0e-07 to 1.6e+07 Torr
Oxygen potential difference 0.4464 eV
Allowed AO potential difference W 0.0750 eV
DA 1e-10 cm2/s, DB/DA 1e-05, gamma 0.99996
AO difference demanded 0.4464 eV
Critical pressure ratio 3.19, actual 1000
Critical low-side pressure 47.0 Torr
Thickness 100 um, k 0.0287 um2/s
Lifetime 1.740e+05 s = 48.3 h
Critical ratio for formation energy -0.10 eV: 2.17
Critical ratio for formation energy -0.20 eV: 4.70
DA as p^(1/6), AO potential linear in mu_O: mean factor 0.594, lifetime 81.4 h
DA ten times smaller along slow axis: 483 h
DA slower at 1300 K by 19.6 (activation 2.5 eV)
Volumes compound, AO, BO2: 74.0, 19.3, 45.0 A^3
AO layer: D 3e-09 cm2/s, lifetime +0.91 %
Conductivity: cations 1.34e-05, electrons 1e-03 S/cm
Flux lost to finite electron conduction 1.32 %
Capillary shift, 1 J/m2 and 10 nm radius: 0.0241 eV
O2 to be released at start 3.88e+14 /(cm2 s)
Silica permeability 1e+09 O2/(cm s atm)
Dense 1 um silica passes at most 6.16e+11 /(cm2 s)
Needed over passed 630
Void fraction if silica keeps the old volume 0.39
verified
```
